# Ballistic Injection Velocity of a Parabolic Two-Dimensional Subband: test program

```python
"""Ballistic source-injection velocity of a parabolic 2D subband.

Result under test, for kx > 0 states filled by the source only:
    v_inj = sqrt(2 kT / (pi mx)) * F_half(eta) / F_0(eta)
eta : (source Fermi level - subband edge at the barrier top) / kT
F_j : Fermi-Dirac integral normalised by Gamma(j + 1)
mx  : mass along transport; my : mass across it
Limits: sqrt(2 kT/(pi mx)) when dilute, 4/(3 pi) * v_F when degenerate.
The example is an InGaAs well with rough typical parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit, gamma

q, hbar, m0, kB = const.e, const.hbar, const.m_e, const.k
NODES, WEIGHTS = np.polynomial.legendre.leggauss(300)


def gauss(a, b):
    """Gauss-Legendre nodes and weights on [a, b]."""
    return a + (b - a) * (NODES + 1) / 2, WEIGHTS * (b - a) / 2


def fermi_integral(j, eta):
    """Normalised F_j for j >= -1/2, using x = t**2."""
    top = np.sqrt(max(eta, 0.0) + 45.0)
    edge = [np.sqrt(eta)] if eta > 0 else None
    value = quad(lambda t: 2 * t**(2 * j + 1) * expit(eta - t * t),
                 0, top, points=edge, limit=300,
                 epsabs=1e-14, epsrel=1e-11)[0]
    return value / gamma(j + 1)


def f0(eta):
    return np.logaddexp(0.0, eta)


def eta_from_f0(y):
    return y + np.log(-np.expm1(-y))


def velocity_ratio(eta):
    """v_inj divided by its thermal limit."""
    return fermi_integral(0.5, eta) / f0(eta)


# ---- Direct k-space integration, units hbar = kT = 1 ----
def k_space_density_flux(eta_s, eta_d, mx, my):
    reach = max(eta_s, 0.0) + 40.0
    kx, wx = gauss(0.0, np.sqrt(2 * mx * reach))
    ky, wy = gauss(-np.sqrt(2 * my * reach), np.sqrt(2 * my * reach))
    KX, KY = np.meshgrid(kx, ky, indexing="ij")

    def energy(a, b):
        return a * a / (2 * mx) + b * b / (2 * my)

    step = 1e-3
    vx = (energy(KX + step, KY) - energy(KX - step, KY)) / (2 * step)
    E = energy(KX, KY)
    fs, fd = expit(eta_s - E), expit(eta_d - E)
    w = 2 * np.outer(wx, wy) / (2 * np.pi)**2
    return np.sum(w * (fs + fd)), np.sum(w * vx * (fs - fd))


worst = 0.0
for eta_s, eta_d, mx, my in [(-3, -80, 0.2, 0.9), (1, -80, 0.9, 0.2),
                             (8, -80, 0.3, 0.3), (4, 1.5, 0.2, 0.9)]:
    n_num, j_num = k_space_density_flux(eta_s, eta_d, mx, my)
    prefactor = np.sqrt(mx * my) / (2 * np.pi)
    n_formula = prefactor * (f0(eta_s) + f0(eta_d))
    j_formula = prefactor * np.sqrt(2 / (np.pi * mx)) * (
        fermi_integral(0.5, eta_s) - fermi_integral(0.5, eta_d))
    worst = max(worst, abs(n_num / n_formula - 1),
                abs(j_num / j_formula - 1))
assert worst < 1e-7

# F_0 in closed form against its defining integral
for eta in (-5.0, 0.0, 6.0):
    assert abs(fermi_integral(0, eta) / f0(eta) - 1) < 1e-9

# Zero-temperature geometry: lattice average of kx over a half-disc
radius = 1000
ix = np.arange(radius) + 0.5
iy = np.arange(-radius, radius) + 0.5
inside = ix[:, None]**2 + iy[None, :]**2 < radius**2
half_disc = np.sum(ix[:, None] * inside) / np.sum(inside) / radius
assert abs(half_disc - 4 / (3 * np.pi)) < 1e-4

# Leading corrections to both limits
z = np.exp(-6.0)
dilute_slope = (velocity_ratio(-6.0) - 1) / z
assert abs(dilute_slope - (0.5 - 1 / np.sqrt(8))) < 1e-3


def over_degenerate(eta):
    """v_inj / (4 v_F / (3 pi)), with v_F from the same eta."""
    return velocity_ratio(eta) * 3 * np.sqrt(np.pi) / (4 * np.sqrt(eta))


assert abs(over_degenerate(20.0) - 1 - np.pi**2 / (8 * 400)) < 1e-5

# The velocity rises with filling
scan = np.array([velocity_ratio(e) for e in np.linspace(-8, 20, 57)])
assert np.all(np.diff(scan) > 0)

# ---- Example: rough InGaAs quantum-well parameters ----
mass_ratio, T, n_cm2 = 0.05, 300.0, 1e12
well_nm, offset_eV, alpha = 8.0, 0.5, 1.0
mobility_cm2 = 5000.0
fall_eV, fall_nm = 0.10, 10.0     # barrier falls fall_eV in fall_nm
m, n = mass_ratio * m0, n_cm2 * 1e4
kT_eV = kB * T / q
h2m = hbar**2 / (2 * m) / q * 1e18    # eV nm^2


def half_dos(temp):
    return m * kB * temp / (2 * np.pi * hbar**2)


def thermal_velocity(temp):
    return np.sqrt(2 * kB * temp / (np.pi * m))


def injection(density, temp):
    eta = eta_from_f0(density / half_dos(temp))
    return eta, thermal_velocity(temp) * velocity_ratio(eta)


eta, v_inj = injection(n, T)
mu_eV = eta * kT_eV
v_fermi = np.sqrt(2 * mu_eV * q / m)
v_deg = 4 / (3 * np.pi) * v_fermi
v_zero = 4 / (3 * np.pi) * hbar * np.sqrt(4 * np.pi * n) / m
v_cold = injection(n, 3.0)[1]
assert abs(v_cold / v_zero - 1) < 1e-3


# ---- Nonparabolic band: E (1 + a E) = hbar^2 k^2 / (2 m) ----
def kane_injection(a):
    """Fermi level (eV) and velocity (m/s) at the example density."""
    def integrals(mu):
        t, w = gauss(0.0, np.sqrt(max(mu, 0) + 45 * kT_eV))
        E = t * t
        f = expit((mu - E) / kT_eV) * 2 * t * w
        k = np.sqrt(E * (1 + a * E) / h2m)
        dens = np.sum((1 + 2 * a * E) * f) / (4 * np.pi * h2m)
        flux = np.sum(k * f) / np.pi**2      # eV / nm, without 1/hbar
        return dens, flux
    mu = brentq(lambda u: integrals(u)[0] - n * 1e-18, -0.3, 0.5,
                xtol=1e-14)
    dens, flux = integrals(mu)
    return mu, flux / dens * 1e-9 * q / hbar


assert abs(kane_injection(0.0)[1] / v_inj - 1) < 1e-7
mu_kane, v_kane = kane_injection(alpha)
# Same quantity from a radial k grid with a numerical group velocity
k_grid = np.linspace(0, 1.6, 40001)
E_grid = (np.sqrt(1 + 4 * alpha * h2m * k_grid**2) - 1) / (2 * alpha)
slope = np.gradient(E_grid, k_grid)
occupied = k_grid * expit((mu_kane - E_grid) / kT_eV)
v_grid = (2 / np.pi * np.sum(slope * occupied) / np.sum(occupied)
          * 1e-9 * q / hbar)
assert abs(v_grid / v_kane - 1) < 1e-5
n_grid = np.sum(occupied) * (k_grid[1] - k_grid[0]) / (2 * np.pi)
assert abs(n_grid / (n * 1e-18) - 1) < 1e-5

# ---- Second subband of a finite well (one mass throughout) ----
dz = 0.01
z_grid = np.arange(-14, 14 + dz / 2, dz)
potential = np.where(np.abs(z_grid) < well_nm / 2, 0.0, offset_eV)
levels = eigh_tridiagonal(potential + 2 * h2m / dz**2,
                          np.full(len(z_grid) - 1, -h2m / dz**2),
                          eigvals_only=True, select="i",
                          select_range=(0, 1))
# Ground level against the matching condition x tan x = sqrt(s^2 - x^2)
s = np.sqrt(offset_eV / h2m) * well_nm / 2
root = brentq(lambda x: x * np.sin(x) - np.sqrt(s * s - x * x)
              * np.cos(x), 0.1, np.pi / 2)
assert abs(levels[0] / (h2m * (2 * root / well_nm)**2) - 1) < 0.01
gap = levels[1] - levels[0]
second_ratio = f0(eta - gap / kT_eV) / f0(eta)


# ---- Finite drain bias at fixed density ----
def biased_velocity(volts):
    U = volts / kT_eV
    target = n / half_dos(T)
    e = brentq(lambda x: f0(x) + f0(x - U) - target, -20, 30)
    return thermal_velocity(T) * (fermi_integral(0.5, e)
                                  - fermi_integral(0.5, e - U)) / target


biases = (0.05, 0.1, 0.2, 0.5)
v_bias = [biased_velocity(v) for v in biases]
assert np.all(np.diff(v_bias) > 0) and abs(v_bias[-1] / v_inj - 1) < 1e-4

# ---- Tunnelling and reflection at an inverted parabola ----
curvature = 2 * fall_eV / fall_nm**2              # eV / nm^2
hbar_omega = np.sqrt(2 * h2m * curvature)         # eV


def lateral_sum(ex):
    """Sum over transverse motion: F_(-1/2)(eta - ex)."""
    t, w = gauss(0.0, np.sqrt(eta + fall_eV / kT_eV + 45))
    occupation = expit(eta - ex[:, None] - t[None, :]**2)
    return 2 / np.sqrt(np.pi) * occupation @ w


above, w_above = gauss(0.0, eta + 45)
below, w_below = gauss(-fall_eV / kT_eV, 0.0)
flux_classical = np.sum(w_above * lateral_sum(above))
assert abs(flux_classical / fermi_integral(0.5, eta) - 1) < 1e-8
rate = 2 * np.pi * kT_eV / hbar_omega
under = np.sum(w_below * lateral_sum(below) * expit(rate * below))
reflected = np.sum(w_above * lateral_sum(above) * expit(-rate * above))
tunnel_gain = under / flux_classical
reflect_loss = reflected / flux_classical


# ---- Backscattering from a mobility-derived mean free path ----
def mean_free_path(temp):
    """Sheet conductance / ballistic conductance per width, in m."""
    e = eta_from_f0(n / (2 * half_dos(temp)))
    g_ball = (q**2 * half_dos(temp) * thermal_velocity(temp)
              * fermi_integral(-0.5, e) / (kB * temp))
    return n * q * mobility_cm2 * 1e-4 / g_ball


tau = mobility_cm2 * 1e-4 * m / q
v_eq = hbar * np.sqrt(2 * np.pi * n) / m
assert abs(mean_free_path(3.0) / (np.pi / 2 * v_eq * tau) - 1) < 1e-3
mfp_nm = mean_free_path(T) * 1e9
critical_nm = fall_nm * np.sqrt(mu_eV / fall_eV)
r_back = critical_nm / (critical_nm + mfp_nm)
back_factor = (1 - r_back) / (1 + r_back)

# ---- Output; velocities in 1e7 cm/s ----
u = 1e5     # m/s in 1e7 cm/s
print(f"largest relative error, k-space vs formula: {worst:.1e}")
print(f"half-disc lattice mean kx/kF: {half_disc:.5f}")
print(f"4/(3 pi): {4 / (3 * np.pi):.5f}")
print(f"dilute correction slope, measured: {dilute_slope:.4f}")
print(f"dilute correction slope, 1/2-1/sqrt(8): {0.5 - 8**-0.5:.4f}")
for e in (-4.0, 0.0, 2.0, 5.0, 10.0, 20.0):
    tail = f", v/(4vF/3pi) = {over_degenerate(e):.4f}" if e > 0 else ""
    print(f"eta = {e:5.1f}: v/vT = {velocity_ratio(e):.4f}{tail}")
print(f"input mass: {mass_ratio} m0; temperature: {T:.0f} K")
print(f"input density: {n_cm2:.1e} cm^-2; well: {well_nm} nm")
print(f"kT: {kT_eV:.5f} eV")
print(f"half-plane density scale N+: {half_dos(T) * 1e-4:.4e} cm^-2")
print(f"F_0 = n/N+: {f0(eta):.4f}; eta: {eta:.4f}")
print(f"F_1/2: {fermi_integral(0.5, eta):.4f}")
print(f"Fermi level above subband edge: {mu_eV:.4f} eV")
print(f"thermal velocity vT: {thermal_velocity(T) / u:.3f} e7 cm/s")
print(f"injection velocity: {v_inj / u:.3f} e7 cm/s = {v_inj:.3e} m/s")
print(f"Fermi velocity at this eta: {v_fermi / u:.3f} e7 cm/s")
print(f"4/(3 pi) vF at this eta: {v_deg / u:.3f} e7 cm/s")
print(f"zero-temperature v, same density: {v_zero / u:.3f} e7 cm/s")
print(f"ballistic current per width: {q * n * v_inj * 1e-3:.3f} mA/um")
for d in (1e11, 3e11, 1e12, 3e12):
    e, v = injection(d * 1e4, T)
    print(f"n = {d:.0e} cm^-2: eta = {e:.3f}, v = {v / u:.3f} e7 cm/s")
print(f"at 400 K, same density: {injection(n, 400.0)[1] / u:.3f} e7 cm/s")
print(f"Kane parameter: {alpha} 1/eV; Fermi level: {mu_kane:.4f} eV")
print(f"Kane velocity: {v_kane / u:.3f} e7 cm/s")
print(f"Kane change: {100 * (v_kane / v_inj - 1):.1f} %")
print(f"well barrier: {offset_eV} eV; subband spacing: {gap:.3f} eV")
print(f"second/first subband density: {100 * second_ratio:.2f} %")
for volts, v in zip(biases, v_bias):
    print(f"drain bias {volts:.2f} V: v = {v / u:.3f} e7 cm/s")
print(f"barrier fall: {fall_eV} eV in {fall_nm} nm")
print(f"barrier hbar*omega: {hbar_omega * 1e3:.1f} meV")
print(f"flux added by tunnelling: {100 * tunnel_gain:.2f} %")
print(f"flux lost by reflection: {100 * reflect_loss:.2f} %")
print(f"net flux change: {100 * (tunnel_gain - reflect_loss):.2f} %")
print(f"mobility: {mobility_cm2:.0f} cm2/Vs; mean path: {mfp_nm:.0f} nm")
print(f"critical length: {critical_nm:.1f} nm; r: {r_back:.3f}")
print(f"backscattering velocity factor at fixed eta: {back_factor:.3f}")
print("checks complete")
```

It prints:

```
largest relative error, k-space vs formula: 6.4e-14
half-disc lattice mean kx/kF: 0.42442
4/(3 pi): 0.42441
dilute correction slope, measured: 0.1463
dilute correction slope, 1/2-1/sqrt(8): 0.1464
eta =  -4.0: v/vT = 1.0027
eta =   0.0: v/vT = 1.1039
eta =   2.0: v/vT = 1.3276, v/(4vF/3pi) = 1.2479
eta =   5.0: v/vT = 1.7665, v/(4vF/3pi) = 1.0502
eta =  10.0: v/vT = 2.4085, v/(4vF/3pi) = 1.0125
eta =  20.0: v/vT = 3.3746, v/(4vF/3pi) = 1.0031
input mass: 0.05 m0; temperature: 300 K
input density: 1.0e+12 cm^-2; well: 8.0 nm
kT: 0.02585 eV
half-plane density scale N+: 2.6998e+11 cm^-2
F_0 = n/N+: 3.7040; eta: 3.6790
F_1/2: 5.8261
Fermi level above subband edge: 0.0951 eV
thermal velocity vT: 2.406 e7 cm/s
injection velocity: 3.785 e7 cm/s = 3.785e+05 m/s
Fermi velocity at this eta: 8.180 e7 cm/s
4/(3 pi) vF at this eta: 3.472 e7 cm/s
zero-temperature v, same density: 3.483 e7 cm/s
ballistic current per width: 0.606 mA/um
n = 1e+11 cm^-2: eta = -0.802, v = 2.538 e7 cm/s
n = 3e+11 cm^-2: eta = 0.712, v = 2.811 e7 cm/s
n = 1e+12 cm^-2: eta = 3.679, v = 3.785 e7 cm/s
n = 3e+12 cm^-2: eta = 11.112, v = 6.094 e7 cm/s
at 400 K, same density: 3.973 e7 cm/s
Kane parameter: 1.0 1/eV; Fermi level: 0.0854 eV
Kane velocity: 3.404 e7 cm/s
Kane change: -10.1 %
well barrier: 0.5 eV; subband spacing: 0.192 eV
second/first subband density: 0.63 %
drain bias 0.05 V: v = 1.620 e7 cm/s
drain bias 0.10 V: v = 2.914 e7 cm/s
drain bias 0.20 V: v = 3.750 e7 cm/s
drain bias 0.50 V: v = 3.785 e7 cm/s
barrier fall: 0.1 eV in 10.0 nm
barrier hbar*omega: 55.2 meV
flux added by tunnelling: 8.93 %
flux lost by reflection: 7.87 %
net flux change: 1.06 %
mobility: 5000 cm2/Vs; mean path: 150 nm
critical length: 9.8 nm; r: 0.061
backscattering velocity factor at fixed eta: 0.885
checks complete
```
